# Heating of a Silicon Wafer by Oxide Etching in HF: a program that tests the result

```python
"""
Result under test: HF dissolves an oxide film from one face of a silicon wafer.
If all reaction heat stays in the wafer, its uniform temperature rise is
    rise = rho_ox * d * H / (M_ox * rho_si * L * c_si),
which is below 1 K for d = 100 nm and L = 775 micrometres.
d, L: oxide and wafer thickness; rho: density; M: molar mass;
H: heat released per mole of SiO2; c_si: specific heat of silicon.
A steady heat flux q for a time t supplies the heat. k_si is the thermal
conductivity and h the heat-transfer coefficient from each face to the bath.
Calculations use SI units; material inputs are rough typical values.
"""
import numpy as np
from scipy.constants import R, N_A, k as k_B, e as charge
from scipy.integrate import quad
from scipy.linalg import eigh

# Inputs
d, L = 100e-9, 775e-6
rho_ox, M_ox, H = 2200.0, 60.08e-3, 140e3
rho_si, M_si, c_si, k_si = 2330.0, 28.09e-3, 700.0, 150.0
T0, h = 298.15, 500.0
rate_fast, rate_slow = 2000e-9 / 60, 3e-9 / 60
lattice, debye_T = 0.543e-9, 640.0
c_ox, E_a = 750.0, 0.30 * charge
limit = 1.0

# Energy balance per unit wafer area
moles = rho_ox * d / M_ox
Q = moles * H
C = rho_si * L * c_si
rise = Q / C
assert rise < limit

# Independent material data: lattice count and Debye heat capacity
def debye_heat_capacity(T):
    def integrand(x):
        return x**4 * np.exp(-x) / (-np.expm1(-x))**2 if x > 0 else 0.0
    integral = quad(integrand, 0, debye_T / T)[0]
    return 9 * R * (T / debye_T)**3 * integral

C_debye = debye_heat_capacity(T0)
number_ratio = (moles * N_A) / (8 / lattice**3 * L)
rise_atomic = number_ratio * H / C_debye
assert abs(rise_atomic / rise - 1) < 0.04  # two sets of rough material data

# Margins
H_limit = H * limit / rise
d_limit = d * limit / rise
factor = 1.20 * 1.05 * 1.05 / (0.97 * 0.95)
rise_high = rise * factor
assert rise_high < limit
assert 2 * rise < limit < 2 * rise_high

# Heat equation across the wafer, solved in finite cells
cells = 400
dx = L / cells
alpha = k_si / (rho_si * c_si)

def wafer_modes(loss):
    A = np.diag(np.full(cells, -2.0))
    A += np.diag(np.ones(cells - 1), 1) + np.diag(np.ones(cells - 1), -1)
    A[0, 0] = A[-1, -1] = -1.0
    A *= alpha / dx**2
    A[0, 0] -= loss / (rho_si * c_si * dx)
    A[-1, -1] -= loss / (rho_si * c_si * dx)
    values, vectors = eigh(A)
    # The insulated wafer has a zero mode; a tiny decay avoids dividing by 0.
    return np.minimum(values, -1e-9), vectors

def heated_profile(modes, duration, wait=0.0):
    values, vectors = modes
    source = Q / duration / (rho_si * c_si * dx)
    amplitude = vectors[0] * source * np.expm1(values * duration) / values
    return vectors @ (amplitude * np.exp(values * wait))

def face_temperature(profile, duration):
    return profile[0] + Q / duration * dx / (2 * k_si)

insulated, cooled = wafer_modes(0.0), wafer_modes(h)
t_fast, t_slow = d / rate_fast, d / rate_slow
q_fast, q_slow = Q / t_fast, Q / t_slow
tau = L**2 / alpha

# After the etch, every part of the insulated wafer has the predicted rise
settled = heated_profile(insulated, t_fast, 5 * tau)
assert np.max(np.abs(settled / rise - 1)) < 1e-4

# Excess of the etched face over the mean during steady heating
excess = q_fast * L / (3 * k_si)
profile = heated_profile(insulated, t_fast)
excess_numeric = face_temperature(profile, t_fast) - profile.mean()
assert abs(excess_numeric / excess - 1) < 2e-3

# Sufficient etch time, and a faster release that breaks the limit
t_safe = tau * rise / (3 * (limit - rise))
face_safe = face_temperature(heated_profile(insulated, t_safe), t_safe)
t_short = t_safe / 20
face_short = face_temperature(heated_profile(insulated, t_short), t_short)
assert face_safe < limit < face_short
assert t_fast > t_safe

# Lumped cooling formula against the spatially resolved cooled wafer
def cooled_rise(flux, duration):
    return flux / (2 * h) * (-np.expm1(-2 * h * duration / C))

bath_fast = cooled_rise(q_fast, t_fast)
bath_slow = cooled_rise(q_slow, t_slow)
for duration, predicted in ((t_fast, bath_fast), (t_slow, bath_slow)):
    numeric = heated_profile(cooled, duration).mean()
    assert abs(numeric / predicted - 1) < 0.01  # small but finite h*L/k
    assert predicted < rise
biot = h * L / k_si
assert biot < 0.01

# Small effects
mean_capacity = quad(debye_heat_capacity, T0, T0 + rise)[0] / rise
capacity_change = mean_capacity / C_debye - 1
oxide_share = rho_ox * d * c_ox / C
rate_change = E_a * rise / (k_B * T0**2)
rate_exact = np.expm1(E_a / k_B * (1 / T0 - 1 / (T0 + rise)))
assert abs(capacity_change) < 1e-3 and oxide_share < 1e-3
assert abs(rate_change / rate_exact - 1) < 0.02

def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())

show("oxide thickness", d * 1e9, "nm")
show("wafer thickness", L * 1e6, "um")
show("oxide density (rough)", rho_ox / 1e3, "g/cm3")
show("SiO2 molar mass", M_ox * 1e3, "g/mol")
show("heat released (rough)", H / 1e3, "kJ/mol")
show("silicon density (rough)", rho_si / 1e3, "g/cm3")
show("silicon molar mass", M_si * 1e3, "g/mol")
show("silicon specific heat (rough)", c_si / 1e3, "J/(g K)")
show("silicon conductivity (rough)", k_si / 100, "W/(cm K)")
show("starting temperature", T0, "K", ".2f")
show("oxide amount per area", moles / 1e4, "mol/cm2")
show("heat per area", Q / 1e4, "J/cm2")
show("wafer heat capacity per area", C / 1e4, "J/(cm2 K)")
show("ADIABATIC RISE", rise, "K", ".3f")
show("ADIABATIC RISE, converted", rise * 1e3, "mK", ".0f")
show("silicon lattice constant (rough)", lattice * 1e9, "nm")
show("silicon Debye temperature (rough)", debye_T, "K")
show("silicon molar heat from input", c_si * M_si, "J/(mol K)")
show("silicon molar heat, Debye", C_debye, "J/(mol K)")
show("SiO2 units per silicon atom", number_ratio, "(no unit)")
show("reaction heat / Debye molar heat", H / C_debye, "K")
show("rise by atom count", rise_atomic, "K", ".3f")
show("reaction heat needed for 1 K", H_limit / 1e3, "kJ/mol", ".0f")
show("oxide thickness needed for 1 K", d_limit * 1e9, "nm", ".0f")
print("unfavourable shifts: heat +20%, oxide density +5%,")
print("  oxide thickness +5%, wafer thickness -3%, specific heat -5%")
show("combined unfavourable factor", factor, "(no unit)", ".3f")
show("rise with unfavourable inputs", rise_high, "K", ".3f")
show("rise, oxide removed from both faces", 2 * rise, "K", ".3f")
show("both faces and unfavourable", 2 * rise_high, "K", ".3f")
show("fast etch rate (rough)", rate_fast * 6e10, "nm/min")
show("fast etch time", t_fast, "s")
show("fast etch heat flux", q_fast / 1e4, "W/cm2")
show("thermal diffusivity", alpha * 1e4, "cm2/s")
show("diffusion time L^2/alpha", tau * 1e3, "ms")
show("face excess over mean, formula", excess * 1e3, "mK")
show("face excess over mean, numeric", excess_numeric * 1e3, "mK")
show("sufficient etch time for face < 1 K", t_safe * 1e3, "ms")
show("face rise at that time, numeric", face_safe, "K", ".3f")
show("twenty times shorter release", t_short * 1e3, "ms")
show("face rise for shorter release", face_short, "K", ".2f")
show("heat-transfer coefficient (rough)", h / 1e4, "W/(cm2 K)")
show("Biot number h L/k", biot, "(no unit)")
show("cooling time C/(2h)", C / (2 * h), "s")
show("rise in bath, fast etch", bath_fast, "K", ".3f")
show("slow etch rate (rough)", rate_slow * 6e10, "nm/min")
show("slow etch time", t_slow / 60, "min")
show("rise in bath, slow etch", bath_slow * 1e3, "mK", ".3f")
show("mean heat-capacity change", capacity_change * 100, "%", ".3f")
show("oxide specific heat (rough)", c_ox / 1e3, "J/(g K)")
show("oxide / wafer heat capacity", oxide_share * 100, "%", ".3f")
show("etch activation energy (rough)", E_a / charge, "eV")
show("etch-rate change, linear", rate_change * 100, "%", ".2f")
show("etch-rate change, Arrhenius", rate_exact * 100, "%", ".2f")
print("done: every assertion held")
```

Printed output:

```
oxide thickness: 100 nm
wafer thickness: 775 um
oxide density (rough): 2.2 g/cm3
SiO2 molar mass: 60.08 g/mol
heat released (rough): 140 kJ/mol
silicon density (rough): 2.33 g/cm3
silicon molar mass: 28.09 g/mol
silicon specific heat (rough): 0.7 J/(g K)
silicon conductivity (rough): 1.5 W/(cm K)
starting temperature: 298.15 K
oxide amount per area: 3.662e-07 mol/cm2
heat per area: 0.05126 J/cm2
wafer heat capacity per area: 0.1264 J/(cm2 K)
ADIABATIC RISE: 0.406 K
ADIABATIC RISE, converted: 406 mK
silicon lattice constant (rough): 0.543 nm
silicon Debye temperature (rough): 640 K
silicon molar heat from input: 19.66 J/(mol K)
silicon molar heat, Debye: 20.02 J/(mol K)
SiO2 units per silicon atom: 5.694e-05 (no unit)
reaction heat / Debye molar heat: 6992 K
rise by atom count: 0.398 K
reaction heat needed for 1 K: 345 kJ/mol
oxide thickness needed for 1 K: 247 nm
unfavourable shifts: heat +20%, oxide density +5%,
  oxide thickness +5%, wafer thickness -3%, specific heat -5%
combined unfavourable factor: 1.436 (no unit)
rise with unfavourable inputs: 0.582 K
rise, oxide removed from both faces: 0.811 K
both faces and unfavourable: 1.165 K
fast etch rate (rough): 2000 nm/min
fast etch time: 3 s
fast etch heat flux: 0.01709 W/cm2
thermal diffusivity: 0.9197 cm2/s
diffusion time L^2/alpha: 6.531 ms
face excess over mean, formula: 0.2943 mK
face excess over mean, numeric: 0.2943 mK
sufficient etch time for face < 1 K: 1.485 ms
face rise at that time, numeric: 0.962 K
twenty times shorter release: 0.07426 ms
face rise for shorter release: 4.29 K
heat-transfer coefficient (rough): 0.05 W/(cm2 K)
Biot number h L/k: 0.002583 (no unit)
cooling time C/(2h): 1.264 s
rise in bath, fast etch: 0.155 K
slow etch rate (rough): 3 nm/min
slow etch time: 33.33 min
rise in bath, slow etch: 0.256 mK
mean heat-capacity change: 0.028 %
oxide specific heat (rough): 0.75 J/(g K)
oxide / wafer heat capacity: 0.013 %
etch activation energy (rough): 0.3 eV
etch-rate change, linear: 1.59 %
etch-rate change, Arrhenius: 1.60 %
done: every assertion held
```
